# Closing the Kane-Mele gap at K with Rashba coupling: verification in Python

```python
"""Kane-Mele model without staggered potential: levels and gap at K.

Result under test: with D = 3*sqrt(3)*so the levels at K are -D (twice) and
D +- 3*rashba. At half filling the gap at K is
max(0, 6*sqrt(3)*|so| - 3*|rashba|), closing at |rashba| = 2*sqrt(3)*|so|.

Symbols: t nearest-neighbour hopping, so intrinsic spin-orbit coupling,
rashba Rashba coupling, stag staggered potential (+ on A, - on B).
Wave vectors are in inverse bond lengths. Basis: A up, A down, B up, B down.
The Bloch matrix is summed hop by hop from the lattice definition.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar

R3 = np.sqrt(3.0)
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
BONDS = np.array([[0.0, 1.0], [-R3 / 2, -0.5], [R3 / 2, -0.5]])
K = np.array([4 * np.pi / (3 * R3), 0.0])


def bloch(k, t, so, rashba, stag=0.0):
    """Bloch matrices for an array of wave vectors."""
    k = np.atleast_2d(k)
    h = np.zeros((len(k), 4, 4), complex)
    for d in BONDS:
        hop = t * np.eye(2) + 1j * rashba * (SX * d[1] - SY * d[0])
        h[:, :2, 2:] += np.exp(1j * (k @ d))[:, None, None] * hop
    h[:, 2:, :2] = np.conj(np.swapaxes(h[:, :2, 2:], 1, 2))
    for m in range(3):
        for n in range(3):
            if m == n:
                continue
            # path from the neighbour at d_m - d_n back to the origin
            leg1, leg2 = BONDS[n], -BONDS[m]
            turn = np.sign(leg1[0] * leg2[1] - leg1[1] * leg2[0])
            phase = np.exp(1j * (k @ (BONDS[m] - BONDS[n])))[:, None, None]
            h[:, :2, :2] += 1j * so * turn * phase * SZ
            # on B the same turn leads to the reversed displacement
            h[:, 2:, 2:] += 1j * so * turn * np.conj(phase) * SZ
    h += stag * np.diag([1.0, 1.0, -1.0, -1.0])
    return h


def bands(k, *params):
    return np.linalg.eigvalsh(bloch(k, *params))


def gap_at_K(*params):
    e = bands(K, *params)[0]
    return e[2] - e[1]


# --- levels at K and K', gap and matrix elements at K, both signs of couplings
rng = np.random.default_rng(4)
for _ in range(60):
    t, so, ra = rng.uniform(0.5, 2), rng.uniform(-0.3, 0.3), rng.uniform(-1, 1)
    D = 3 * R3 * so
    formula = np.sort([-D, -D, D + 3 * ra, D - 3 * ra])
    for valley in (K, -K):
        assert np.allclose(bands(valley, t, so, ra)[0], formula, atol=1e-12)
    gap_formula = max(0.0, 6 * R3 * abs(so) - 3 * abs(ra))
    assert abs(gap_at_K(t, so, ra) - gap_formula) < 1e-12
    matrix = bloch(K, t, so, ra)[0]
    expected = np.diag([-D, D, D, -D]).astype(complex)
    expected[1, 2], expected[2, 1] = 3j * ra, -3j * ra
    assert np.allclose(matrix, expected, atol=1e-12)

# --- closing coupling found from diagonalisation alone
so_m = 0.02
crit_m = 2 * R3 * so_m


def signed_gap(ra):
    """Lower nondegenerate level minus the doublet, told apart by weight."""
    e, v = np.linalg.eigh(bloch(K, 1.0, so_m, ra)[0])
    weight = np.abs(v[1]) ** 2 + np.abs(v[2]) ** 2
    pair = e[weight > 0.5]
    doublet = e[weight <= 0.5]
    return pair.min() - doublet.mean()


closing_found = brentq(signed_gap, 0.5 * crit_m, 1.37 * crit_m, xtol=1e-14)
assert abs(closing_found / crit_m - 1) < 1e-9

# --- closed form of all four bands on the line from Gamma through K
for _ in range(60):
    t, so, ra = rng.uniform(0.5, 2), rng.uniform(-0.3, 0.3), rng.uniform(-1, 1)
    kx = rng.uniform(-4, 4)
    c, s = np.cos(R3 * kx / 2), np.sin(R3 * kx / 2)
    line = []
    for eta in (1, -1):
        root = np.hypot(t * (1 + 2 * c), (1 - c) * (4 * so * s - eta * ra))
        line += [-eta * R3 * ra * s + root, -eta * R3 * ra * s - root]
    assert np.allclose(bands([kx, 0.0], t, so, ra)[0], np.sort(line), atol=1e-11)

# --- direct gap over the whole zone
lattice = np.array([[R3 / 2, 1.5], [-R3 / 2, 1.5]])
recip = 2 * np.pi * np.linalg.inv(lattice).T
frac = np.arange(91) / 91.0
coarse = np.array([[a, b] for a in frac for b in frac]) @ recip


def patch(half_width):
    x = np.linspace(-half_width, half_width, 61)
    return K + np.array([[a, b] for a in x for b in x])


samples = np.vstack([coarse, patch(0.05), patch(0.002), K[None, :]])
scan = []
for fraction in (0.0, 0.25, 0.5, 0.75, 0.9, 0.97):
    e = bands(samples, 1.0, so_m, fraction * crit_m)
    ratio = (e[:, 2] - e[:, 1]).min() / gap_at_K(1.0, so_m, fraction * crit_m)
    assert 0.99 < ratio < 1 + 1e-9
    scan.append(ratio)
e = bands(coarse, 1.0, so_m, crit_m)
assert (e[:, 2] - e[:, 1]).min() > 0.01
near = patch(0.05)
distance = np.linalg.norm(near - K, axis=1)
away = distance > 1e-6
e = bands(near[away], 1.0, so_m, crit_m)
assert ((e[:, 2] - e[:, 1]) / distance[away]).min() > 1.0

# --- band overlap at the critical coupling, from a two-dimensional search
D_m = 3 * R3 * so_m
e = bands(samples, 1.0, so_m, crit_m)
assert abs(e[:, 2].min() + D_m) < 1e-10
start = samples[np.argmax(e[:, 1])]
search = minimize(lambda k: -bands(k, 1.0, so_m, crit_m)[0, 1], start,
                  method="Nelder-Mead",
                  options={"xatol": 1e-8, "fatol": 1e-14,
                           "initial_simplex": start + np.array(
                               [[0, 0], [1e-3, 0], [0, 1e-3]])})
overlap = -search.fun + D_m
overlap_formula = crit_m ** 2 * D_m
# the formula is the leading order in so/t; next terms are below one percent
assert abs(overlap / overlap_formula - 1) < 0.02


def top_on_line(ra):
    """Valence maximum on the Gamma side of K."""
    r = minimize_scalar(lambda x: -bands([x, 0.0], 1.0, so_m, ra)[0, 1],
                        bounds=(K[0] - 0.04, K[0]), method="bounded",
                        options={"xatol": 1e-9})
    return -r.fun, K[0] - r.x


top, offset = top_on_line(crit_m)
assert abs(top + search.fun) < 1e-9
assert offset > 1e-3
ra_test = 0.6 * crit_m
rise = top_on_line(ra_test)[0] + D_m
rise_formula = ra_test ** 2 * (D_m + 1.5 * ra_test) / 2
assert abs(rise / rise_formula - 1) < 0.02
indirect_closing = brentq(
    lambda ra: bands(K, 1.0, so_m, ra)[0, 2] - top_on_line(ra)[0],
    0.95 * crit_m, 0.9999 * crit_m, xtol=1e-11)
shift = 1 - indirect_closing / crit_m
shift_formula = 6 * so_m ** 2
assert abs(shift / shift_formula - 1) < 0.04

# --- graphene in a perpendicular field; energies in micro-eV, rough inputs
t_g = 2.7e6
so_g = 2.3
slope = 0.33            # Rashba coupling per MV/cm
breakdown = 10.0        # MV/cm, rough barrier strength
bond_nm = 0.142
puddle_density = 1e10   # per cm2
stag_g = 1.0
D_g = 3 * R3 * so_g
crit_g = 2 * R3 * so_g
field_close = crit_g / slope
gap_zero = gap_at_K(t_g, so_g, 0.0)
gap_break = gap_at_K(t_g, so_g, slope * breakdown)
gap_close = gap_at_K(t_g, so_g, slope * field_close)
assert gap_close < 1e-6
gap_stag = gap_at_K(t_g, so_g, crit_g, stag_g)
stag_formula = stag_g + np.hypot(stag_g, 2 * D_g) - 2 * D_g
assert abs(gap_stag - stag_formula) < 1e-6
kB = const.k / const.e * 1e6
fermi_meV = 1.5 * t_g * 1e-3 * bond_nm * np.sqrt(np.pi * puddle_density * 1e-14)
sheet_density = const.epsilon_0 * field_close * 1e8 / const.e * 1e-4
overlap_g = (crit_g / t_g) ** 2 * D_g

print("GRAPHENE, rough typical inputs")
print(f"hopping t = {t_g * 1e-6:.1f} eV")
print(f"intrinsic coupling lambda_SO = {so_g:.2f} micro-eV")
print(f"Rashba coupling per field = {slope:.2f} micro-eV per MV/cm")
print(f"Delta = 3 sqrt3 lambda_SO = {D_g:.2f} micro-eV")
print(f"critical lambda_R = {crit_g:.2f} micro-eV")
print(f"closing field = {field_close:.1f} MV/cm = {field_close / 10:.2f} V/nm")
for name, field in (("zero field", 0.0), ("breakdown field", breakdown),
                    ("closing field", field_close)):
    lev = bands(K, t_g, so_g, slope * field)[0] + 0.0
    print(f"{name} {field:.1f} MV/cm: lambda_R = {slope * field:.2f} micro-eV")
    print("  levels at K (micro-eV): " + ", ".join(f"{x:.2f}" for x in lev))
print(f"gap at K, zero field = {gap_zero:.2f} micro-eV")
print(f"gap at K, breakdown field = {gap_break:.2f} micro-eV")
print(f"gap at K, closing field = {abs(gap_close):.2f} micro-eV")
print("NEGLECTED EFFECTS")
print(f"closing field / breakdown field = {field_close / breakdown:.2f}")
print(f"zero-field gap / k_B = {gap_zero / kB:.3f} K")
print(f"k_B T at 4.2 K = {kB * 4.2:.0f} micro-eV")
print(f"bond length = {bond_nm:.3f} nm")
print(f"puddle density (rough) = {puddle_density:.0e} per cm2")
print(f"puddle Fermi energy = {fermi_meV:.1f} meV")
print(f"charge if closing field, in vacuum, ends on sheet = {sheet_density:.2e} per cm2")
print(f"staggered potential tried = {stag_g:.1f} micro-eV")
print(f"gap it opens at critical lambda_R = {gap_stag:.3f} micro-eV")
print(f"lattice band overlap, formula = {overlap_g:.1e} micro-eV")
print("MODEL CASE, energies in units of t")
print(f"lambda_SO = {so_m:.3f} t, Delta = {D_m:.5f} t")
print(f"critical lambda_R, formula = {crit_m:.6f} t")
print(f"critical lambda_R, found numerically = {closing_found:.6f} t")
print(f"smallest (zone direct gap)/(gap at K) in scan = {min(scan):.5f}")
print(f"band overlap at critical, numerical = {overlap:.3e} t")
print(f"band overlap at critical, formula = {overlap_formula:.3e} t")
print(f"valence top lies off K by {offset:.5f} inverse bond lengths")
print(f"indirect gap closes at lambda_R = {indirect_closing:.6f} t")
print(f"relative shift, numerical = {shift:.5f}")
print(f"relative shift, formula = {shift_formula:.5f}")
print("done: every assertion held")
```

Printed output:

```
GRAPHENE, rough typical inputs
hopping t = 2.7 eV
intrinsic coupling lambda_SO = 2.30 micro-eV
Rashba coupling per field = 0.33 micro-eV per MV/cm
Delta = 3 sqrt3 lambda_SO = 11.95 micro-eV
critical lambda_R = 7.97 micro-eV
closing field = 24.1 MV/cm = 2.41 V/nm
zero field 0.0 MV/cm: lambda_R = 0.00 micro-eV
  levels at K (micro-eV): -11.95, -11.95, 11.95, 11.95
breakdown field 10.0 MV/cm: lambda_R = 3.30 micro-eV
  levels at K (micro-eV): -11.95, -11.95, 2.05, 21.85
closing field 24.1 MV/cm: lambda_R = 7.97 micro-eV
  levels at K (micro-eV): -11.95, -11.95, -11.95, 35.85
gap at K, zero field = 23.90 micro-eV
gap at K, breakdown field = 14.00 micro-eV
gap at K, closing field = 0.00 micro-eV
NEGLECTED EFFECTS
closing field / breakdown field = 2.41
zero-field gap / k_B = 0.277 K
k_B T at 4.2 K = 362 micro-eV
bond length = 0.142 nm
puddle density (rough) = 1e+10 per cm2
puddle Fermi energy = 10.2 meV
charge if closing field, in vacuum, ends on sheet = 1.33e+13 per cm2
staggered potential tried = 1.0 micro-eV
gap it opens at critical lambda_R = 1.021 micro-eV
lattice band overlap, formula = 1.0e-10 micro-eV
MODEL CASE, energies in units of t
lambda_SO = 0.020 t, Delta = 0.10392 t
critical lambda_R, formula = 0.069282 t
critical lambda_R, found numerically = 0.069282 t
smallest (zone direct gap)/(gap at K) in scan = 0.99889
band overlap at critical, numerical = 5.006e-04 t
band overlap at critical, formula = 4.988e-04 t
valence top lies off K by 0.00961 inverse bond lengths
indirect gap closes at lambda_R = 0.069116 t
relative shift, numerical = 0.00239
relative shift, formula = 0.00240
done: every assertion held
```
